# Inverse-square effective diffusivity of gold in silicon by kick-out

## Definitions and conventions

Gold interstitials Au$_i$ become substitutional atoms Au$_s$ by displacing lattice silicon:

$$\mathrm{Au}_i\rightleftharpoons \mathrm{Au}_s+I,$$

where $I$ is a silicon self-interstitial. The concentrations of Au$_s$, Au$_i$ and $I$ are $C_s$, $C_i$ and $C_I$. The superscript "eq" marks equilibrium with the gold-covered surface at the anneal temperature. Define

$$s=\frac{C_s}{C_s^{eq}},\quad i=\frac{C_i}{C_i^{eq}},\quad q=\frac{C_I}{C_I^{eq}},\quad K=C_I^{eq}C_s^{eq},$$

$$D_*=\frac{D_IC_I^{eq}}{C_s^{eq}},\qquad r=\frac{D_IC_I^{eq}}{D_iC_i^{eq}}.$$

The wafer has thickness $2h$ and gold on both faces. Depth $x$ runs from one face, $x=0$, to the mid-plane, $x=h$. Primes on concentrations denote $\partial/\partial x$. Lengths are in cm and times in s unless stated.

The model takes Au$_s$ as immobile, the reaction as locally equilibrated, the transport coefficients as uniform, and both surfaces as held at $s=i=q=1$. Vacancies and dislocations are left out at first and added below. The result to be derived is

$$\boxed{\frac{\partial C_s}{\partial t}=\frac{\partial}{\partial x}\left(D_{eff}\frac{\partial C_s}{\partial x}\right),\qquad D_{eff}=D_*\left(\frac{C_s^{eq}}{C_s}\right)^2}$$

for $C_s^2\gg K$ and $s\gg r$. This $D_{eff}$ describes net incorporation of gold. It is not the hopping diffusivity of a labelled substitutional atom.

## From outflow of silicon to a gold diffusivity

Let $R$ be the net forward reaction rate per volume. Each event creates one Au$_s$ and one $I$ and consumes one Au$_i$:

$$\frac{\partial C_s}{\partial t}=R,\qquad \frac{\partial C_i}{\partial t}=D_iC_i''-R,\qquad \frac{\partial C_I}{\partial t}=D_IC_I''+R.$$

Subtracting the third balance from the first removes the unknown rate:

$$\frac{\partial (C_s-C_I)}{\partial t}=-D_IC_I''. \tag{1}$$

Local equilibrium fixes the ratio $C_sC_I/C_i$ at its equilibrium value, so

$$sq=i. \tag{2}$$

If gold interstitials arrive so fast that $i=1$ throughout, then $C_I=K/C_s$. Its derivatives are

$$\frac{\partial C_I}{\partial t}=-\frac{K}{C_s^2}\frac{\partial C_s}{\partial t},\qquad C_I'=-\frac{K}{C_s^2}C_s'.$$

Inserting both in (1), the minus sign in front of $D_I$ cancels the one in $C_I'$:

$$\left(1+\frac{K}{C_s^2}\right)\frac{\partial C_s}{\partial t}=\frac{\partial}{\partial x}\left(\frac{D_IK}{C_s^2}\frac{\partial C_s}{\partial x}\right). \tag{3}$$

The second term on the left is the change of stored self-interstitials. It is negligible for $C_s^2\gg K$. Since $D_IK/C_s^2=D_*(C_s^{eq}/C_s)^2$, the boxed law follows.

One inverse power of $C_s$ comes from mass action: little substitutional gold means a high self-interstitial concentration. The second comes from differentiating $1/C_s$. The signs are consistent because $C_I$ is highest where $C_s$ is lowest. Silicon flows down its own gradient towards the surface, and gold accumulates in the interior as if it flowed inward down the gradient of $C_s$.

## When gold supply also matters

The assumption $i=1$ can be replaced by a calculation. Adding the first two balances gives

$$\frac{\partial(C_s+C_i)}{\partial t}=D_iC_i''.$$

Suppose changes in $C_i$ and $C_I$ are small beside changes in $C_s$. Then this equation and (1) give two expressions for the same rate, $\partial C_s/\partial t=D_iC_i''=-D_IC_I''$, and therefore

$$(D_iC_i+D_IC_I)''=0.$$

The sum is linear in $x$. Equal values at the two faces make it constant:

$$D_iC_i^{eq}\,i+D_IC_I^{eq}\,q=D_iC_i^{eq}+D_IC_I^{eq}.$$

Dividing by $D_iC_i^{eq}$ and using $i=sq$ gives $(s+r)q=1+r$, so

$$q=\frac{1+r}{s+r},\qquad \frac{dq}{ds}=-\frac{1+r}{(s+r)^2}.$$

With $C_s^{eq}\,\partial s/\partial t=-D_IC_I^{eq}q''$, this yields

$$D_{eff}=D_*\frac{1+r}{(s+r)^2}. \tag{4}$$

The logarithmic slope is $d\ln D_{eff}/d\ln s=-2s/(s+r)$. It tends to $-2$ for $s\gg r$. If also $r\ll1$, the prefactor returns to $D_*$. In the opposite limit, $r\gg1$ with $s\le1$, equation (4) tends to $D_*/r=D_iC_i^{eq}/C_s^{eq}$, a constant: gold supply is then the bottleneck.

Thus a large $D_i$ alone does not establish the inverse-square law. The relevant comparison is between the products $D_iC_i^{eq}$ and $D_IC_I^{eq}$, and it becomes more demanding as $s$ falls.

## The low-concentration end

The boxed diffusivity diverges as $C_s\to0$, but a clean crystal does not remain at zero once gold interstitials reach it. Consider a volume with $C_i=C_i^{eq}$ before any silicon has left. Initially $C_s=0$ and $C_I=C_I^{eq}$. Each reaction raises both by one, so $C_I=C_I^{eq}+C_s$. Mass action, $C_sC_I=K$, becomes

$$C_s^2+C_I^{eq}C_s-K=0,$$

$$C_s=\frac{-C_I^{eq}+\sqrt{(C_I^{eq})^2+4K}}{2}\approx\sqrt K\quad(C_I^{eq}\ll C_s^{eq}).$$

This local filling stops when the self-interstitials it has produced oppose further reaction. Later growth requires their removal. The level $\sqrt K$ is also where the storage term in (3) equals one, so the boxed law begins to hold only well above it.

## Wafer profile and growth in time

While the interior remains far below solubility, the law has a closed solution. With $q=1/s$, it reads

$$\frac{\partial s}{\partial t}=D_*\frac{\partial}{\partial x}\left(\frac{s'}{s^2}\right)=-D_*q''.$$

Try $q=T(t)X(x)$. Then $s=1/(TX)$ and

$$-\frac{1}{T^2X}\frac{dT}{dt}=-D_*TX''\quad\Rightarrow\quad \frac{1}{T^3}\frac{dT}{dt}=D_*XX''=-\lambda.$$

The two sides depend on different variables, so $\lambda$ is constant; it is positive because $T$ falls as gold accumulates. Hence $d(T^{-2})/dt=2\lambda$. Taking $s=0$ at $t=0$ gives $T=(2\lambda t)^{-1/2}$.

For the spatial part, set $X(0)=0$, $X'(h)=0$ and $X(h)=X_0$. The first condition replaces the true surface value $q=1$ by zero, which is justified when $q\gg1$ in the interior. Multiplying $X''=-\lambda/(D_*X)$ by $X'$ and integrating from $x$ to $h$ gives

$$X'^2=\frac{2\lambda}{D_*}\ln\frac{X_0}{X}.$$

Put $X=X_0e^{-w^2}$. Then $X'=-2wX_0e^{-w^2}\,dw/dx$, while the positive root above is $X'=w\sqrt{2\lambda/D_*}$. Equating them,

$$dx=-X_0\sqrt{\frac{2D_*}{\lambda}}\,e^{-w^2}dw.$$

The surface corresponds to $w=\infty$ and the centre to $w=0$. Integration gives

$$x=X_0\sqrt{\frac{\pi D_*}{2\lambda}}\,\mathrm{erfc}\,w,\qquad h=X_0\sqrt{\frac{\pi D_*}{2\lambda}}.$$

Thus $x/h=\mathrm{erfc}\,w$. At the centre $s_m=\sqrt{2\lambda t}/X_0$, and eliminating $X_0$ with the expression for $h$ gives

$$s_m=\frac{\sqrt{\pi D_*t}}{h},\qquad s=s_m\exp\left\{\left[\mathrm{erf}^{-1}(1-x/h)\right]^2\right\}. \tag{5}$$

The profile is U-shaped across the wafer and its interior grows as $\sqrt t$. Equation (5) requires $\sqrt K/C_s^{eq}\ll s_m\ll1$ and $r\ll s_m$. It diverges at the face and must not be used where it approaches or exceeds $s=1$.

## Vacancies and dislocations

**Vacancies.** Gold can also enter a vacancy $V$ by Au$_i+V\rightleftharpoons$ Au$_s$. Let this reaction have rate $R_V$. It adds $R_V$ to the Au$_s$ balance and $-R_V$ to the vacancy balance, so the combination free of reaction rates is

$$\frac{\partial(C_s-C_I+C_V)}{\partial t}=-D_IC_I''+D_VC_V''.$$

For $i=1$, mass action gives $C_V=C_V^{eq}s$. With little storage in either point defect,

$$D_{eff}=\frac{D_*}{s^2}+\frac{D_VC_V^{eq}}{C_s^{eq}}. \tag{6}$$

The ratio of the second term to the first is $s^2D_VC_V^{eq}/(D_IC_I^{eq})$. Vacancies therefore disturb the law most near the surface.

**Dislocations.** Dislocations remove self-interstitials inside the crystal. For a density $\rho$ of lines that hold $C_I=C_I^{eq}$ at a capture radius $r_0$, steady radial diffusion from an outer radius $R_d=1/\sqrt{\pi\rho}$ gives the loss rate per volume

$$\alpha\rho D_I(C_I-C_I^{eq}),\qquad \alpha=\frac{2\pi}{\ln(R_d/r_0)}.$$

This $\alpha$ treats $I$ as supplied at $R_d$. If $I$ is instead generated uniformly around the line, $\ln(R_d/r_0)$ is replaced by $\ln(R_d/r_0)-3/4$, which raises $\alpha$ by 6–7% at the densities used below. The loss appears as a source in the gold equation, because removing $I$ lets the reaction proceed. It cannot be absorbed into a concentration-dependent diffusivity.

To find when it matters, compare it with surface outflow at the centre of the dislocation-free solution (5). With $C_m=C_s^{eq}s_m$, outflow supports the rate $\partial C_m/\partial t=C_m/(2t)$. For $C_I\gg C_I^{eq}$, the dislocation loss is $\alpha\rho D_IK/C_m$. Equality requires

$$\alpha\rho_c=\frac{C_m^2}{2tD_IK}=\frac{\pi}{2h^2},\qquad \rho_c=\frac{\pi}{2\alpha h^2}, \tag{7}$$

where $C_m^2=\pi D_IKt/h^2$ was used. Since $\alpha$ depends weakly on $\rho$, (7) is solved by iteration.

If sinks are dense enough to hold $C_I=C_I^{eq}$ everywhere, (2) gives $i=s$. The total-gold balance then becomes $(C_s^{eq}+C_i^{eq})\,\partial s/\partial t=D_iC_i^{eq}s''$. The diffusivity is constant and the inverse-square behaviour is gone.

## Worked example: one hour at 1000 °C

Take a 500 µm wafer, so $h=0.025$ cm, annealed for 3600 s. The equilibrium concentrations are $C_s^{eq}=10^{16}$, $C_I^{eq}=10^{12}$ and $C_i^{eq}=3\times10^{14}$ cm$^{-3}$. The diffusivities are $D_I=3\times10^{-6}$ and $D_i=10^{-5}$ cm²/s. Then

$$D_*=\frac{(3\times10^{-6})(10^{12})}{10^{16}}=3\times10^{-10}\ \mathrm{cm^2/s},$$

$$r=\frac{3\times10^6}{3\times10^9}=10^{-3},\qquad \sqrt K=10^{14}\ \mathrm{cm^{-3}}.$$

Equation (5) predicts

$$s_m=\frac{\sqrt{\pi(3\times10^{-10})(3600)}}{0.025}=0.0737,$$

or $C_m=7.37\times10^{14}$ cm$^{-3}$.

For comparison, the separate species balances were integrated with the finite rate $R=k(i-sq)$, $k=3\times10^{16}$ cm$^{-3}$s$^{-1}$, starting from a gold-free wafer with $C_I=C_I^{eq}$. No effective diffusivity was supplied. It was measured by dividing the flux inferred from accumulation of $C_s$ by the local gradient.

For $0.1<s<0.9$ the fitted logarithmic slope is $-1.989$. At $s=0.2$ the measured diffusivity is $7.35\times10^{-9}$ cm²/s, against $7.50\times10^{-9}$ from the inverse-square law. Over the range, the largest deviation is 3.4% of the inverse-square value, and 1.5% of the value from (4). In the numerical output, the simulated entry labelled $s=0.1$ belongs to the lowest sampled point, slightly above 0.1. Its larger apparent shortfall is therefore not a comparison at equal $s$.

The case $r=1$ was produced by lowering $C_i^{eq}$ to $3\times10^{11}$ cm$^{-3}$ with the other parameters fixed. The fitted slope becomes about $-0.5$. The local slope $-2s/(1+s)$ runs from $-0.18$ to $-0.95$ over the range, so the fitted value ($-0.52$ on this grid) depends on how $s$ is sampled. Equation (4) agrees within 0.01%. Fast-moving gold interstitials are still present, but their supply no longer dominates silicon outflow.

In the main case the simulated centre concentration is $7.05\times10^{14}$ cm$^{-3}$, 4.4% below the closed form. The concentration at $x=h/2$ is 1.252 times that at the centre, against 1.255 from (5). Between 900 and 3600 s the growth exponent is 0.534 rather than 0.5. Equation (5) omits stored self-interstitials, the finite supply ratio $r$ and the finite surface value of $q$. Each lowers the centre concentration, by roughly 2%, 1% and 1% respectively, and together they account for nearly all of the shortfall. The delay in gold arrival has little effect on the centre value after an hour. At the centre $K/C_s^2=0.020$ and $r/s=0.014$; the gold transport time $h^2/D_i$ is 62.5 s.

## Reading the result for real wafers

Gold is used to shorten carrier lifetime in silicon power devices. The parameters here are rounded, illustrative values for 1000 °C. Published estimates of $D_IC_I^{eq}$ can differ by nearly a factor of ten. Since (5) gives $C_m\propto\sqrt{D_IC_I^{eq}}$, the predicted centre concentration can then change by about a factor of three. The gold supply product is uncertain too: lowering $D_iC_i^{eq}$ to $9\times10^8$ cm$^{-1}$s$^{-1}$ gives $r\approx3\times10^{-3}$ and puts the centre concentration about 7% below (5). The vacancy parameters are also uncertain. With $D_V=10^{-6}$ cm²/s and $C_V^{eq}=2\times10^{12}$ cm$^{-3}$, the vacancy term is 67% of the self-interstitial term at $s=1$ but 0.7% at $s=0.1$. Including it raises the simulated centre concentration by 0.9%. Real wafers may also contain dislocations. For $r_0=0.5$ nm, (7) gives $\alpha=0.524$ and $\rho_c\approx4800$ cm$^{-2}$. In the simulation, which spreads the sinks uniformly, that density raises the centre concentration by 32%, while 100 cm$^{-2}$ raises it by 0.6%. Resolving each line as threading the wafer raises these mid-plane averages by about 2 and 0.1 percentage points respectively. The second figure should be read as an average over the mid-plane: at 100 cm$^{-2}$ the lines are about 1 mm apart, so the extra gold gathers near them and regions far from any line gain less, about 0.1%. A rough band estimate with a 0.77 eV gap and density-of-states masses of 1.1 and 0.8 electron masses gives an intrinsic carrier density near $6\times10^{18}$ cm$^{-3}$. Gold at solubility is about 0.2% of this, so it should barely shift the Fermi level in otherwise undoped silicon. Heavily doped layers need their own equilibrium concentrations.

## Implementation

For the inverse-square regime, discretize the flux in $q=1/s$. Between nodes $j$ and $j+1$ separated by $\Delta x$, the normalized gold flux towards increasing $x$ is

$$J=D_*\frac{q_{j+1}-q_j}{\Delta x}=-\frac{D_*}{s_js_{j+1}}\frac{s_{j+1}-s_j}{\Delta x}.$$

The second form follows from $q_{j+1}-q_j=(s_j-s_{j+1})/(s_js_{j+1})$ and shows which average of $s^{-2}$ is implied. Set $s=1$ at each gold-covered face and $J=0$ at the mid-plane. Do not start from $s=0$. If the early stage matters, retain the storage factor in (3) and start from the filling level $C_s\approx\sqrt K$, provided gold fills the wafer before much silicon leaves. If $r/s$ is not small, use (4), provided changes in $C_i$ and $C_I$ remain small beside those in $C_s$. If they do not, or if gold arrival or internal sinks matter, solve the separate species balances.

## Values computed for the example and the checks

```
Temperature: 1273.15 K
Wafer thickness: 500 um
Anneal time: 3600 s
Cs_eq: 1e+16 cm^-3
CI_eq: 1e+12 cm^-3
Ci_eq: 3e+14 cm^-3
D_I: 3e-06 cm2/s
D_i: 1e-05 cm2/s
D_I CI_eq: 3e+06 cm^-1 s^-1
D_i Ci_eq: 3e+09 cm^-1 s^-1
Ratio r: 0.001
D* (D_eff at s=1): 3e-10 cm2/s
s=0.1: D_eff simulated 2.832e-08, law 3.000e-08 cm2/s
s=0.2: D_eff simulated 7.349e-09, law 7.500e-09 cm2/s
s=0.5: D_eff simulated 1.186e-09, law 1.200e-09 cm2/s
Log slope of D_eff, 0.1<s<0.9: -1.989
Worst error, inverse-square law: 3.35 %
Worst error, general law: 1.53 %
r=1 run: Ci_eq: 3e+11 cm^-3
r=1 run: log slope: -0.522
r=1 run: worst error, general law: 0.00 %
r=1 run: worst error, constant sum: 0.006 %
sqrt(K): 1e+14 cm^-3
Closed-cell filling C_s, simulated: 9.95e+13 cm^-3
Closed-cell filling C_s, root: 9.95e+13 cm^-3
Centre C_s, closed form: 7.368e+14 cm^-3
Centre C_s, simulated: 7.047e+14 cm^-3
Centre C_I, simulated: 1.401e+13 cm^-3
Centre growth exponent, 900 to 3600 s: 0.534
C_s(h/2)/C_s(h), closed form: 1.2554
C_s(h/2)/C_s(h), simulated: 1.2517
Centre storage ratio K/C_s^2: 0.0201
Centre storage ratio, simulated: 0.0196
Centre gold-supply ratio r/s: 0.0142
Gold filling time h^2/D_i: 62.5 s
Vacancy D_V: 1e-06 cm2/s
Vacancy CV_eq: 2e+12 cm^-3
Vacancy/interstitial term at s=1: 0.667
Vacancy/interstitial term at s=0.1: 0.0067
Vacancy run: worst error, summed law: 3.42 %
Vacancy run: centre C_s ratio: 1.0085
Dislocation capture radius: 0.5 nm
Capture factor alpha at rho_c: 0.524
Critical dislocation density rho_c: 4800 cm^-2
Centre C_s ratio at 100 cm^-2: 1.0064
Centre C_s ratio at rho_c: 1.3181
Rough gap 0.77 eV, masses 1.1 and 0.8 m_e
Rough intrinsic carrier density: 6e+18 cm^-3
Cs_eq / intrinsic density: 0.0017
```
